# Bond enthalpy of a diatomic metal–ligand molecule at temperature T: a numerical check

```python
"""
Result under test: for ML(g) -> M(g) + L(g), with M and L atoms,
    bond enthalpy(T) = D0 + (3/2) R T - E_vib(T),
    E_vib = N_A h c w / (exp(h c w / k T) - 1), counted from v = 0.
D0: molar dissociation energy from the lowest level; w: harmonic wavenumber;
B: rotational constant; R: gas constant; T: temperature.
Assumed: ideal gas, classical translation and rotation, rigid rotor,
harmonic bond, no thermal electronic excitation.
Molar energies are in kJ/mol, level energies in cm^-1.
Parameters are rough round values in the regime of CuCl monomer.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

R = const.R / 1000.0
KJ_PER_CM = const.h * const.c * 100 * const.N_A / 1000.0
K_CM = const.k / (const.h * const.c * 100)
KJ_PER_EV = const.e * const.N_A / 1000.0

D0 = 375.0
W = 410.0
B = 0.18
SPLIT = 880.0
MASS_M, MASS_L = 64.0, 35.0      # atomic mass units, rounded
BOX = 1.0e-6                   # box side in metres
T_ROOM, T_USE = 298.15, 700.0


def mean_energy(levels, weights, T):
    """Molar mean energy above the lowest level, by explicit summation."""
    shifted = levels - np.min(levels)
    p = weights * np.exp(-shifted / (K_CM * T))
    return KJ_PER_CM * np.sum(p * shifted) / np.sum(p)


def axis_sum(mass, side, T):
    """ln q and mean energy / kT for one axis of a box."""
    a = const.h**2 / (8 * mass * const.atomic_mass * side**2 * const.k * T)
    n = np.arange(1, int(np.sqrt(45 / a)) + 1, dtype=float)
    e = a * n**2
    p = np.exp(-e)
    return np.log(p.sum()), (p * e).sum() / p.sum()


def translational_parts(mass, T):
    """Translational energy and pV, both divided by RT."""
    energy = 3 * axis_sum(mass, BOX, T)[1]
    d = 1e-3
    up = axis_sum(mass, BOX * (1 + d), T)[0]
    down = axis_sum(mass, BOX * (1 - d), T)[0]
    # ln q has three equal axis terms and ln V = 3 ln(side)
    pv = (up - down) / np.log((1 + d) / (1 - d))
    return energy, pv


J = np.arange(0, 1001)
ROT_LEVELS, ROT_G = B * J * (J + 1.0), 2.0 * J + 1
VIB_LEVELS = W * np.arange(0, 401)


def rot_sum(T):
    return mean_energy(ROT_LEVELS, ROT_G, T)


def vib_sum(T):
    return mean_energy(VIB_LEVELS, np.ones(len(VIB_LEVELS)), T)


def direct_enthalpy(T):
    """Bond enthalpy assembled from explicit level sums."""
    h_m = R * T * sum(translational_parts(MASS_M, T))
    h_l = R * T * sum(translational_parts(MASS_L, T))
    h_ml = R * T * sum(translational_parts(MASS_M + MASS_L, T))
    h_ml += rot_sum(T) + vib_sum(T)
    return D0 + h_m + h_l - h_ml


def vib_formula(T):
    return KJ_PER_CM * W / np.expm1(W / (K_CM * T))


def excess(T):
    return 1.5 * R * T - vib_formula(T)


def fine_structure(T):
    """Thermal energy of a halogen atom: degeneracies 4 (lower), 2 (upper)."""
    return mean_energy(np.array([0.0, SPLIT]), np.array([4.0, 2.0]), T)


# Translation and pressure-volume term, from box levels
for mass in (MASS_M, MASS_L, MASS_M + MASS_L):
    e_tr, pv = translational_parts(mass, T_ROOM)
    assert abs(e_tr - 1.5) < 1e-4 and abs(pv - 1.0) < 1e-4

# Complete result; tolerance covers the small quantum rotation term
largest_gap = 0.0
for T in (T_ROOM, T_USE, 3000.0):
    gap = direct_enthalpy(T) - (D0 + excess(T))
    largest_gap = max(largest_gap, abs(gap))
assert largest_gap < 2e-3

# Leading quantum correction of rotation
rot_shift = R * T_USE - rot_sum(T_USE)
assert abs(rot_shift / (KJ_PER_CM * B / 3) - 1) < 1e-3

# Bounds of the excess, using the explicit vibrational sum
for T in np.linspace(50, 3000, 60):
    x = 1.5 * R * T - vib_sum(T)
    assert 0.5 * R * T < x < 1.5 * R * T

# High-temperature limit, with its first remainder term
T_HOT = 3000.0
limit = D0 + 0.5 * KJ_PER_CM * W + 0.5 * R * T_HOT
remainder = R * T_HOT * (W / (K_CM * T_HOT))**2 / 12
assert abs(direct_enthalpy(T_HOT) - limit + remainder) < 3e-3

# Temperature slope against the harmonic heat capacity
u = W / (K_CM * T_USE)
c_vib = R * u**2 * np.exp(u) / np.expm1(u)**2
slope = (direct_enthalpy(T_USE + 5) - direct_enthalpy(T_USE - 5)) / 10
assert abs(slope - (1.5 * R - c_vib)) < 2e-6

# Closed fine-structure formula against the level sum
for T in (T_ROOM, T_USE):
    closed = KJ_PER_CM * SPLIT / (1 + 2 * np.exp(SPLIT / (K_CM * T)))
    assert abs(closed - fine_structure(T)) < 1e-10

# Rotating Morse oscillator with the same D0, w and B.
# Distance x is in units of the equilibrium bond length.
s = D0 / KJ_PER_CM + W / 2
DE = (s + np.sqrt(s**2 - W**2 / 4)) / 2
BETA = W / (2 * np.sqrt(DE * B))
ANH = W**2 / (4 * DE)
x = np.linspace(0.72, 1.60, 160)
dx = x[1] - x[0]
i = np.arange(len(x))
diff = i[:, None] - i[None, :]
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 3, 2.0 * (-1.0)**diff / safe**2)
kinetic *= B / dx**2
morse = DE * (1 - np.exp(-BETA * (x - 1)))**2
all_levels, all_g = [], []
for j in range(301):
    ham = kinetic + np.diag(morse + B * j * (j + 1) / x**2)
    ev = np.linalg.eigvalsh(ham)
    all_levels.append(ev)
    all_g.append(np.full(len(ev), 2.0 * j + 1))
v = np.arange(4) + 0.5
assert np.max(np.abs(all_levels[0][:4] - (W * v - ANH * v**2))) < 1e-3
assert abs((DE - all_levels[0][0]) * KJ_PER_CM - D0) < 1e-4
all_levels, all_g = np.concatenate(all_levels), np.concatenate(all_g)


def morse_shift(T):
    """Rovibrational energy beyond the explicit rigid-harmonic sums."""
    return mean_energy(all_levels, all_g, T) - rot_sum(T) - vib_sum(T)


def other_electronic(T):
    """Rough bound: Cu level near 11000, CuCl levels above 15000 cm^-1."""
    cu = mean_energy(np.array([0.0, 11000.0]), np.array([2.0, 6.0]), T)
    mol = mean_energy(np.array([0.0, 15000.0]), np.array([1.0, 6.0]), T)
    return cu + mol


assert abs(morse_shift(T_USE)) < 0.05 * excess(T_USE)
assert other_electronic(T_USE) < 1e-4
T_TENTH = brentq(lambda t: fine_structure(t) - 0.1 * excess(t), 300, 700)

print(f"D0 (rough input): {D0:.1f} kJ/mol")
print(f"Harmonic wavenumber (rough input): {W:.0f} cm^-1")
print(f"Rotational constant (rough input): {B:.2f} cm^-1")
print(f"Cl fine-structure splitting (rough input): {SPLIT:.0f} cm^-1")
print(f"Vibrational temperature hcw/k: {W / K_CM:.1f} K")
print(f"Rotational temperature hcB/k: {B / K_CM:.3f} K")
print(f"Zero-point energy, harmonic: {0.5 * KJ_PER_CM * W:.3f} kJ/mol")
print(f"Morse anharmonicity constant: {ANH:.3f} cm^-1")
for T in (T_ROOM, T_USE):
    H = D0 + excess(T)
    full = H + fine_structure(T) + rot_shift - morse_shift(T)
    print(f"--- T = {T:.2f} K ---")
    print(f"RT: {R * T:.3f} kJ/mol")
    print(f"3RT/2: {1.5 * R * T:.3f} kJ/mol")
    print(f"hcw/kT: {W / (K_CM * T):.4f} (no unit)")
    print(f"Thermal vibrational energy: {vib_formula(T):.3f} kJ/mol")
    print(f"Excess over D0: {excess(T):.3f} kJ/mol")
    print(f"Bond enthalpy, formula: {H:.3f} kJ/mol = {H / KJ_PER_EV:.4f} eV")
    print(f"Bond enthalpy, level sums: {direct_enthalpy(T):.3f} kJ/mol")
    print(f"Neglected Cl fine structure: {fine_structure(T):+.3f} kJ/mol")
    print(f"  as share of excess: {100 * fine_structure(T) / excess(T):.1f} %")
    print(f"Neglected Morse and stretching: {-morse_shift(T):+.3f} kJ/mol")
    print(f"Other electronic levels, bound: {other_electronic(T):.1e} kJ/mol")
    print(f"Bond enthalpy with these effects: {full:.3f} kJ/mol")
print("--- Further checks ---")
print(f"Quantum rotation correction: {rot_shift:+.5f} kJ/mol")
print(f"Largest gap, sums minus formula: {largest_gap:.5f} kJ/mol")
print(f"Slope of bond enthalpy at 700 K: {1000 * slope:.3f} J/(mol K)")
print(f"High-T limit at 3000 K: {limit:.3f} kJ/mol")
print(f"Formula at 3000 K (limit test only): {D0 + excess(T_HOT):.3f} kJ/mol")
print(f"Fine structure is 10 % of excess at: {T_TENTH:.0f} K")
print("PASS")
```

Printed output:

```
D0 (rough input): 375.0 kJ/mol
Harmonic wavenumber (rough input): 410 cm^-1
Rotational constant (rough input): 0.18 cm^-1
Cl fine-structure splitting (rough input): 880 cm^-1
Vibrational temperature hcw/k: 589.9 K
Rotational temperature hcB/k: 0.259 K
Zero-point energy, harmonic: 2.452 kJ/mol
Morse anharmonicity constant: 1.332 cm^-1
--- T = 298.15 K ---
RT: 2.479 kJ/mol
3RT/2: 3.718 kJ/mol
hcw/kT: 1.9785 (no unit)
Thermal vibrational energy: 0.787 kJ/mol
Excess over D0: 2.931 kJ/mol
Bond enthalpy, formula: 377.931 kJ/mol = 3.9170 eV
Bond enthalpy, level sums: 377.932 kJ/mol
Neglected Cl fine structure: +0.075 kJ/mol
  as share of excess: 2.6 %
Neglected Morse and stretching: -0.018 kJ/mol
Other electronic levels, bound: 3.5e-21 kJ/mol
Bond enthalpy with these effects: 377.988 kJ/mol
--- T = 700.00 K ---
RT: 5.820 kJ/mol
3RT/2: 8.730 kJ/mol
hcw/kT: 0.8427 (no unit)
Thermal vibrational energy: 3.708 kJ/mol
Excess over D0: 5.022 kJ/mol
Bond enthalpy, formula: 380.022 kJ/mol = 3.9387 eV
Bond enthalpy, level sums: 380.023 kJ/mol
Neglected Cl fine structure: +0.797 kJ/mol
  as share of excess: 15.9 %
Neglected Morse and stretching: -0.106 kJ/mol
Other electronic levels, bound: 6.0e-08 kJ/mol
Bond enthalpy with these effects: 380.714 kJ/mol
--- Further checks ---
Quantum rotation correction: +0.00072 kJ/mol
Largest gap, sums minus formula: 0.00091 kJ/mol
Slope of bond enthalpy at 700 K: 4.632 J/(mol K)
High-T limit at 3000 K: 389.924 kJ/mol
Formula at 3000 K (limit test only): 389.844 kJ/mol
Fine structure is 10 % of excess at: 502 K
PASS
```
